# Temperature-to-the-fourth conductance correction of a helical edge with one scalar impurity, part 2

A helical edge has right movers $R$ and left movers $L$, related by time reversal, which forbids elastic reflection by a nonmagnetic impurity. On a ring, reflection would split degenerate pairs; the computed splittings test this. With interactions, one electron can reverse while another takes up the energy. We seek the conductance correction $\delta G$.

Units have $\hbar=k_B=1$: temperature $T$ is an energy and $v$ stands for $\hbar v$. Energies are $e(k)$ for $R$ and $e(-k)$ for $L$, with $e$ increasing. The Fermi energy, measured from the branch crossing, is $\mu=e(k_F)$, and $v_F=e'(k_F)$. The spin angle $\theta(k)$ is even, and

$$\langle R,k|R,k'\rangle=\langle L,k|L,k'\rangle=\cos[\theta(k)-\theta(k')],$$
$$\langle L,k|R,k'\rangle=\sin[\theta(k')-\theta(k)],\qquad \langle R,k|L,k'\rangle=\sin[\theta(k)-\theta(k')].$$

$V(q)$ and $U(q)$ are the transforms of the impurity and the interaction.

For $RR\to RL$, electrons $1,2\to3,4$ have energies $\varepsilon_j$ and amplitude $A=(\varepsilon_1-\varepsilon_2)F$. The golden rule, with phase-space integral $J=16\pi^4/15$, gives

$$\frac{\delta G}{e^2/h}=-\frac{4\pi^2}{15}\frac{|F|^2T^4}{v_F^4}.$$

This includes the equal-rate channel $RL\to LL$. Reversal of two electrons, $RR\to LL$, gives a $T^6$ term. In the computed values, $u$ is $e\mathcal V/T$ for bias voltage $\mathcal V$.

To find $F$ to first order in $V$, let the impurity act on one line $j$, giving the contribution $M_j$. The first-order correction to that line's state is called the dressed state. Its momentum is $k_j-Q$ for an initial line and $k_j+Q$ for a final line, where $Q=k_1+k_2-k_3-k_4$. The common factor $V(-Q)$ is restored at the end. Keep first order in $\delta$, with

$$k_1=k_F+\tfrac{\delta}{2},\quad k_2=k_F-\tfrac{\delta}{2},\quad k_3=k_F,\quad k_4=-k_F,$$

so $Q=2k_F$ and $\varepsilon_1-\varepsilon_2=v_F\delta$. Write $\theta_j=\theta(k_j)$, $\theta_F=\theta(k_F)$, $\theta'=\theta'(k_F)$ and

$$D_1=\mu-e(-k_F),\qquad D_3=e(3k_F)-\mu,\qquad \bar D_3=\mu-e(-3k_F).$$

For states $a,b$ replacing 3, 4 and $c,d$ replacing 1, 2, the vertex is

$$M(a,b;c,d)=U(k_a-k_c)\langle a|c\rangle\langle b|d\rangle-U(k_b-k_c)\langle b|c\rangle\langle a|d\rangle .$$

### Initial lines

With the impurity on line 1 the intermediate momentum is $k_1-2k_F=-k_2$. Since $\theta$ is even, its angle is $\theta_2$. The dressed state has an $R$ part with coefficient $\cos(\theta_2-\theta_1)/[e(k_1)-e(-k_2)]$, which tends to $1/D_1$. Its $L$ part has energy $e(k_2)$ and coefficient

$$r=\frac{\sin(\theta_1-\theta_2)}{e(k_1)-e(k_2)} .$$

The denominator is small, but so is the numerator: time reversal forbids the on-shell transition. The ratio tends to $\theta'/v_F$ and is symmetric under $1\leftrightarrow2$.

To first order in $\delta$, the overlaps needed in the vertex are $\langle3|a\rangle\approx1/D_1$ where it multiplies a small quantity, $\langle4|2\rangle=-\theta'\delta/2$, $\langle4|a\rangle=-\theta'\delta/(2D_1)+r$ and $\langle3|2\rangle=1$, where $a$ is the dressed state. The momentum transfers are $2k_F-\delta/2$ in the direct term and $-\delta/2$ in the exchange term. Because $U$ is even and smooth at zero, $U(\delta/2)$ differs from $U(0)$ at second order. Hence

$$M_1=-\frac{\theta'\delta}{2D_1}U(2k_F)+\frac{\theta'\delta}{2D_1}U(0)-rU(0).$$

The contribution of line 2 is $-M_1$ with $\delta\to-\delta$. The $r$ terms cancel, and the others double:

$$M_1+M_2=\frac{\theta'\delta}{D_1}\,[U(0)-U(2k_F)] .$$

### Final lines

With the impurity on line 3 the intermediate momentum is $3k_F$. Let $a=\theta(3k_F)-\theta(k_F)$. The dressed state $b$ has coefficients $-\cos a/D_3$ on $R$ and $-\sin a/\bar D_3$ on $L$. For either initial electron $i=1,2$, at zeroth order in $\delta$,

$$\langle b|i\rangle=-\frac{\cos a}{D_3}\cos a-\frac{\sin a}{\bar D_3}(-\sin a)=-C,\qquad
C=\frac{\cos^2a}{D_3}-\frac{\sin^2a}{\bar D_3}.$$

Both momentum transfers have magnitude $2k_F$ at leading order. The overlaps of line 4 are $\langle4|1\rangle=\theta'\delta/2$ and $\langle4|2\rangle=-\theta'\delta/2$. Thus

$$M_3=-C\,U(2k_F)\left[-\frac{\theta'\delta}{2}-\frac{\theta'\delta}{2}\right]=C\,\theta'\delta\,U(2k_F).$$

With the impurity on line 4 the intermediate momentum is $k_F$. The $L$ part has energy $e(-k_F)$ and coefficient $1/D_1$. The $R$ part is near resonance, again with a vanishing numerator. Its finite limiting coefficient, approached by letting $k_4$ tend to $-k_F$, is $s=-\theta'/v_F$. The dressed state has overlap $(\theta_i-\theta_F)/D_1+s$ with initial electron $i$. Both transfers are small, so

$$M_4=U(0)\left[\frac{\theta_2-\theta_F}{D_1}+s-\frac{\theta_1-\theta_F}{D_1}-s\right]
=-\frac{\theta'\delta}{D_1}U(0).$$

### Result for $F$

Adding the four contributions cancels $U(0)$:

$$M_1+M_2+M_3+M_4=\theta'\delta\,U(2k_F)\left(C-\frac1{D_1}\right).$$

Restoring the impurity factor and using $\delta=(\varepsilon_1-\varepsilon_2)/v_F$ gives, up to a phase,

$$F=\frac{V(2k_F)\,U(2k_F)\,\theta'(k_F)}{v_F}\,\Lambda,$$
$$\Lambda=\frac{\cos^2a}{e(3k_F)-\mu}-\frac{\sin^2a}{\mu-e(-3k_F)}-\frac1{\mu-e(-k_F)} .$$

The angle $a$ need not be small. The derivation used an even $\theta$ and a monotonic $e$, so other functions with these properties may be inserted.

### Why a turning spin axis alone is not a sufficient estimate

Take $\theta=(k/k_0)^2$ and $e=vk+ck^2$. For $c=0$ the denominators are $D_1=D_3=2vk_F$ and $\bar D_3=4vk_F$. Then

$$\Lambda=\frac{\cos^2a-1}{2vk_F}-\frac{\sin^2a}{4vk_F}=-\frac{3\sin^2a}{4vk_F}.$$

The separate terms have size $1/(2vk_F)$, yet their sum is of second order in $a$. An estimate from one term can therefore be far too large. For $c=0$, $k_0=0.2$ nm$^{-1}$ and the other parameters of the example below, the slope found on a ring is 0.0009 of the single-term estimate $V(2k_F)U(2k_F)\theta'/(2v\mu)$.

Curvature removes part of the cancellation. The quadratic energy drops out of $D_1=2vk_F$, whereas $D_3=2vk_F+8ck_F^2$. For small $a$ its contribution is

$$\frac1{D_3}-\frac1{D_1}=-\frac{8ck_F^2}{D_1D_3}.$$

For $c>0$ this has the same sign as the rotation term. When curvature dominates and is itself weak, $\theta'\Lambda\approx-4ck_F/(v^2k_0^2)$. At fixed $V(2k_F)$ and $U(2k_F)$, the conductance correction then varies as $k_F^2$. In the linear-band limit with small $a=8k_F^2/k_0^2$, $\theta'\Lambda$ varies as $k_F^4$, and the correction as $k_F^8$. If $\theta$ is constant, $F=0$.

### Worked example

The parameters are $v=0.36$ eV nm, $c=2.0$ eV nm$^2$, $k_0=0.050$ nm$^{-1}$ and $\mu=0.0040$ eV. The interaction is $U(q)=U_0/[1+(q\ell)^2]$, with $U_0=0.10$ eV nm and $\ell=20$ nm. The impurity is a smooth charge puddle, $V(q)=V_0e^{-q^2w^2/2}$, with $V_0=0.10$ eV nm and $w=40$ nm. Its peak height is $V_0/(\sqrt{2\pi}\,w)\approx0.001$ eV.

Solving $vk_F+ck_F^2=\mu$ gives

$$k_F=\frac{2\mu}{v+\sqrt{v^2+4c\mu}}=\frac{0.0080}{0.36+0.402}=0.0105\ {\rm nm}^{-1},$$

and $v_F=v+2ck_F=0.402$ eV nm. The rotation has $\theta'=2k_F/k_0^2=8.40$ nm and $a=0.353$ rad. The virtual energies are $e(3k_F)=0.01332$ eV, $e(-k_F)=-0.00356$ eV and $e(-3k_F)=-0.00935$ eV. Therefore

$$\Lambda\approx\frac{0.8807}{0.009323}-\frac{0.1193}{0.013355}-\frac1{0.007559}\approx-46.8\ {\rm eV}^{-1}.$$

With $V(2k_F)=0.0703$ eV nm and $U(2k_F)=0.0850$ eV nm,

$$|F|=\frac{0.0703\times0.0850\times8.40\times46.8}{0.402}\approx5.84\ {\rm nm}^2=584\ \text{Å}^2.$$

At 1 K, $T/\mu=0.0215$, so $T=8.6\times10^{-5}$ eV and $T/v_F=2.14\times10^{-4}$ nm$^{-1}$. The leading law gives

$$-\frac{\delta G}{e^2/h}=2.63\times(5.84)^2\times(2.14\times10^{-4})^4\approx1.9\times10^{-13},$$

or $\delta G\approx-7.3\times10^{-18}$ S.

### Independent evaluation of the slope

The same edge was placed on a ring whose thirtieth momentum level is $k_F$, with plane waves up to $7k_F$. Diagonalizing the one-body Hamiltonian gives the impurity states without the four-line expansion. The interaction amplitude between them, divided by the energy difference, gives $|F|$. With the impurity reduced to 2% of its strength, the result rescaled to full strength, and both signs averaged to remove the next order, the ring gives 5.836 nm$^2$, against 5.837 nm$^2$ from the formula. For $c=0$ at the same $\mu$, both give 3.86 nm$^2$. These tests allowed a difference of 3%. A third case, with $c=1.0$ eV nm$^2$ and $\ell=60$ nm, met the same tolerance.

Doubling the level separation of the incoming pair multiplied the amplitude by 1.998, as the linear law requires. The $RL\to LL$ amplitude agreed with that of $RR\to RL$ within the test tolerance of 0.1%.

At full impurity strength the ring gives 0.866 of the first-order $|F|$. The correction is proportional to $|F|^2$, so it falls to about 0.75 of the value above. This factor assumes that the edge branch continues to high energy. The plane waves kept reach $7k_F$, where the branch energy is about 0.037 eV, well above the bulk half-gap of 0.015 eV assumed below. In a real edge, bulk states near and above the gap edge would therefore affect the reduction. For comparison, the first-order forward-scattering phase is $V_0/v_F=0.25$ rad.

### Where the fourth power is visible

The golden-rule integral was also evaluated with the complete four-line amplitude, without linearizing in energy. Between 0.1 and 0.2 K its exponent is 4.007. The approach to the law is as follows.

| Temperature (K) | Full result / $T^4$ law | Local exponent |
|---|---:|---:|
| 0.25 | 1.010 | 4.02 |
| 0.50 | 1.041 | 4.08 |
| 1.00 | 1.167 | 4.30 |

The excess grows about fourfold when temperature doubles, as expected of a relative correction proportional to $T^2$. At 1 K the full first-order-in-$V$ result is $2.2\times10^{-13}e^2/h$. Refining the energy grid changes it by less than one part in a million.

The numerical output also contains a row at 2 K, with a ratio of 3.2 and a local exponent of $-17$. These are not physical predictions. The four-line amplitude has a pole at $Q=0$. Near it, the denominators of lines 1 to 4 are $v_1Q$, $v_2Q$, $-v_3Q$ and $v_4Q$, where $v_j$ is the speed of electron $j$. Their sum does not cancel in general. The squared amplitude behaves as $1/Q^2$, which is not integrable, and a grid sum then depends on how closely a point approaches the pole.

The pole is the momentum-conserving process of the clean edge, whose rate is proportional to edge length and needs separate treatment. For a linear band, momentum and energy conservation together put the final left mover at the crossing, which requires an empty state $\mu$ below the Fermi energy. The weight is therefore about $e^{-\mu/T}$, or $10^{-20}$ at 1 K and $10^{-10}$ at 2 K. The grid sum drops points with weight below $10^{-15}$, which removes the pole at 1 K but not at 2 K. This is the origin of the irregular row. A meaningful ratio at 2 K would require the region around $Q=0$ to be separated from the sum.

### Other omitted effects

The two-electron $T^6$ term, with its amplitude taken from the ring at full impurity strength, is $6\times10^{-17}e^2/h$ at 1 K. This is about 0.03% of the $T^4$ law to first order in $V$. Assume a bulk gap centred on the crossing, with a half-gap of 0.015 eV. The band edge is then 0.011 eV above the Fermi energy, and the activation factor for bulk carriers at 1 K is about $10^{-55}$.

Interactions also alter the exponent beyond the order used here. Let $\phi$ be the boson field whose gradient gives the charge density. For an interaction $U_0$ between right and left densities, the quadratic energies of charge and current are multiplied by $1+g$ and $1-g$, where $g=U_0/(2\pi v_F)$. Their ratio gives the Luttinger parameter

$$K=\sqrt{\frac{1-g}{1+g}}\approx0.96 .$$

The reversal operator contains $e^{2i\phi}$, of scaling dimension $K$. The remaining factors of the local operator add dimension 2, so that the noninteracting total is 3. A local operator of dimension $\Delta$ gives $\delta G\propto T^{2\Delta-2}$, here $T^{2K+2}\approx T^{3.92}$. If the two laws are matched at $T=\mu$, the correction at 1 K is larger by $(\mu/T)^{2-2K}\approx1.35$. This is a power-counting estimate, not a calculation of the prefactor. The exponent 4 is thus the weak-interaction result.

### Relation to a real edge

The example is a model edge, not a quantitative description of an HgTe quantum well. Its velocity is close to the bulk velocity parameter of such a well, but the edge velocity can be lower. The crossing can also lie so close to a bulk band that the Fermi level and the $3k_F$ state chosen here would fall in the bulk; the formula for $F$ and the bulk activation factor above would then not apply to an HgTe edge. The curvature, puddle and interaction are round model values, and the interaction is weak for such an edge. For a wire of radius 10 nm at 100 nm from a metal gate, with dielectric constant 15, the estimate $U(0)=(e^2/2\pi\epsilon_0\epsilon)\ln20$ gives about 0.58 eV nm. The formula above then puts $K$ near 0.8 and the exponent $2K+2$ near 3.6, so the weak-interaction law is only a rough guide there. The rotation scale $k_0$ depends on inversion asymmetry and is not taken from a particular sample; $\theta'$ is proportional to $k_0^{-2}$, and raising $k_0$ above the value used here weakens the effect. At much smaller $k_0$ the dependence is not monotonic, because $\Lambda$ contains $\sin^2a$. A real edge may contain many puddles, which would break the one-impurity assumption. If 100 equal puddles scatter independently, the estimate at 1 K rises by 100, to about $2\times10^{-11}e^2/h$. That remains far below any ordinary transport resolution. Puddles that bind electrons, or magnetic moments, need other models, and the present number does not bound their effect.

### Implementation notes

Use $\hbar v_F$ and $k_BT$ in the same energy unit; $|F|$ must then be an area. Retain exchange from the start. The direct term alone is already linear in the energies near the Fermi energy, because of time reversal, but it does not vanish at $\varepsilon_1=\varepsilon_2$. A correct power of temperature therefore does not show that exchange has been included. Evaluate near-resonant ratios by their finite limits, or, for a curved band, offset the energy grids so that no point gives $0/0$. For an exactly linear band an offset does not help: the $R$ part on line 4 has energy $\varepsilon_1+\varepsilon_2-\varepsilon_3=\varepsilon_4$ at every point that conserves energy, so its finite limit must be used. For another edge model, compute $e(\pm k_F)$, $e(\pm3k_F)$ and the two rotation angles before using $\Lambda$. The state at $3k_F$ must still belong to the edge branch. If it has merged with the bulk, the intermediate-state sum must include bulk states, and this expression for $F$ no longer applies. The $T^4$ law survives that change if the low-energy amplitude remains smooth and its slope is nonzero.

## Computed values

```
velocity parameter hbar v = 0.36 eV nm
band curvature c = 2.0 eV nm^2
spin rotation scale k0 = 0.050 1/nm
interaction U(0) = 0.10 eV nm, range = 20 nm
impurity V(0) = 0.10 eV nm, width w = 40 nm
Fermi energy from crossing = 0.0040 eV
assumed bulk half-gap = 0.0150 eV
Fermi momentum kF = 0.01050 1/nm
Fermi velocity hbar vF = 0.4020 eV nm
rotation theta(kF) = 0.0441 rad
rotation difference a = 0.3527 rad
theta'(kF) = 8.399 nm
V(2kF) = 0.07028 eV nm
U(2kF) = 0.08501 eV nm
virtual energy e(3kF) = 0.01332 eV
virtual energy e(-kF) = -0.00356 eV
virtual energy e(-3kF) = -0.00935 eV
Lambda = -46.762 1/eV
|F| formula = 5.8368 nm^2 = 583.68 angstrom^2
|F| from ring, weak impurity = 5.8356 nm^2
|F| linear band, formula = 3.8575 nm^2
|F| linear band, ring = 3.8571 nm^2
linear band, k0=0.2 1/nm: |F|/single term = 0.00092
scalar impurity: largest pair splitting = 8.7e-18 eV
magnetic impurity: pair splitting = 1.572e-07 eV
amplitude ratio, doubled energy difference = 1.9984
J grid = 103.90299, 16 pi^4/15 = 103.90303
biased net rate / (2 J u) = 1.000012
exponent between 0.1 and 0.2 K = 4.0070
T=0.25 K: -dG=7.471e-16 e^2/h, full/law=1.0101, exponent=4.020
T=0.50 K: -dG=1.231e-14 e^2/h, full/law=1.0407, exponent=4.080
T=1.00 K: -dG=2.209e-13 e^2/h, full/law=1.1670, exponent=4.302
T=2.00 K: -dG=9.734e-12 e^2/h, full/law=3.2132, exponent=-17.413
T^4 law at 1 K: -dG = 1.893e-13 e^2/h = 7.335e-18 S
relative grid shift at 1 K = -8.3e-08
kB T/mu at 1 K = 0.0215
impurity phase V(0)/(hbar vF) = 0.249 rad
|F| all orders in V / first order = 0.8659
two-electron T^6 term at 1 K = 6.06e-17 e^2/h
Luttinger parameter estimate K = 0.9612
exponent 2K+2 estimate = 3.9223
factor (mu/kB T)^(2-2K) at 1 K = 1.347
log10 clean-edge factor exp(-mu/kB T) = -20.2
log10 bulk-carrier factor at 1 K = -55.4
```
